\section*{Why is the copper flux in ionised PVD more ionised than the copper vapour?}

\textbf{Question.} An inductive coil ionises part of a sputtered copper vapour, with an electron temperature given by $kT_e=$ 3 eV. Suppose that the plasma in front of a small, flat, negatively biased coupon holds 10¹¹ copper ions and 9 × 10¹¹ copper atoms per cm$^3$, so that 10 per cent of the copper is ionised. My notes give the ratio of ion flux to neutral flux as
\[
0.61\,\sqrt{\frac{2\pi T_e}{T_g}}\;\frac{n_i}{n_0}.
\]
Where do the prefactor and the square root come from? What fraction of the arriving copper is ionised, and how narrow is the angular spread of the ions if the sheath voltage is 30 V?

\bigskip
\textbf{Answer.} The flux fraction is set by two densities and two speeds. Ions are drawn out at a speed fixed by the electron temperature, while atoms drift in at a speed fixed by the gas temperature. The derivation below finds both fluxes, then the angles.

\subsection*{Premises and notation}

$k$ is the Boltzmann constant, $e$ the elementary charge, and $\exp$ denotes the exponential function. One mass $M$ serves for the copper atom and the ion. Temperatures are in kelvin, and fluxes are counted per unit area of the coupon.

\begin{enumerate}
\item The state is steady. Singly charged copper ions are the only positive charges and electrons the only negative ones. A neutral buffer gas thermalises the copper atoms.
\item A thin space-charge sheath covers the coupon. In front of it lies a quasi-neutral presheath. The sheath is thin compared with the coupon width, so it is planar. Coupon and presheath are small compared with the mean free paths of copper atoms and ions, and the coil produces its ions outside both layers.
\item The electrons follow the Boltzmann relation at temperature $T_e$.
\item The ions enter the presheath practically at rest, at potential $\phi=0$ and density $n_i$. Their temperature satisfies $T_i\ll T_e$, so their pressure is dropped. Their stream tubes narrow towards the coupon and run parallel within the sheath.
\item Outside the presheath the copper atoms have density $n_0$ and a Maxwellian velocity distribution at temperature $T_g$, without drift.
\end{enumerate}

\subsection*{Step 1: the presheath limits the ion flux}

An ion that starts from rest and falls freely to potential $\phi<0$ has speed $u$ with
\begin{equation}
\tfrac12 Mu^2=-e\phi .
\end{equation}
Quasi-neutrality equates the ion density to the electron density, and the Boltzmann relation gives
\begin{equation}
n=n_i\exp\!\left(\frac{e\phi}{kT_e}\right)
 =n_i\exp\!\left(-\frac{u^2}{2u_B^2}\right),
\qquad u_B=\sqrt{\frac{kT_e}{M}} .
\end{equation}
The flux density is therefore a function of the speed alone:
\begin{equation}
\Gamma(u)=n_i\,u\,\exp\!\left(-\frac{u^2}{2u_B^2}\right),
\qquad
\frac{d\Gamma}{du}=n_i\left(1-\frac{u^2}{u_B^2}\right)
\exp\!\left(-\frac{u^2}{2u_B^2}\right).
\end{equation}
It rises up to $u=u_B$ and falls beyond. Since no ions are created in a stream tube of cross-section $A$, the product $\Gamma A$ is constant along it. $A$ shrinks towards the coupon, so $\Gamma$ has to grow. Starting from $u=0$, it can do so until $u=u_B$ and no further. The speed $u_s$ at which the ions leave the presheath thus obeys
\begin{equation}
u_s\le u_B .
\end{equation}

\subsection*{Step 2: the sheath demands at least the same speed}

Let $n_s$ and $\phi_s$ be the density and potential at the sheath edge, and let $x$ run from there towards the coupon. Define
\begin{equation}
\psi=-\frac{e(\phi-\phi_s)}{kT_e}\ge 0,\qquad
m=\frac{u_s}{u_B},\qquad
\lambda^2=\frac{\varepsilon_0kT_e}{n_se^2}.
\end{equation}
Energy conservation gives $u^2=u_s^2(1+2\psi/m^2)$. In parallel flow $nu$ is constant, so the ion density is $n_s(1+2\psi/m^2)^{-1/2}$. The electron density is $n_s\exp(-\psi)$. Poisson's equation becomes
\begin{equation}
\lambda^2\frac{d^2\psi}{dx^2}
=\left(1+\frac{2\psi}{m^2}\right)^{-1/2}-\exp(-\psi).
\end{equation}
On the scale of the thin sheath, the presheath field is set to zero at the edge, so $\psi=d\psi/dx=0$ there. Multiplying by $d\psi/dx$ and integrating from the edge yields
\begin{equation}
\frac{\lambda^2}{2}\left(\frac{d\psi}{dx}\right)^2
=m^2\left[\sqrt{1+\frac{2\psi}{m^2}}-1\right]+\exp(-\psi)-1 .
\end{equation}
For small $\psi$ the terms linear in $\psi$ cancel, and the right-hand side is
\begin{equation}
\frac12\left(1-\frac1{m^2}\right)\psi^2+O(\psi^3).
\end{equation}
The left-hand side cannot be negative, hence $m\ge1$, which is the Bohm criterion. Together with Step 1 this leaves $m=1$, or $u_s=u_B$.

A sheath does exist at this value. For $m=1$ and $\psi>0$ the inequality $\exp(2\psi)>1+2\psi$ makes the right-hand side of Poisson's equation positive. Its integral is then positive too, and $\psi$ can grow steadily towards the coupon.

Inserting $u=u_B$ into $\Gamma(u)$ gives the ion flux, which the parallel flow in the sheath carries unchanged to the coupon:
\begin{equation}
\Gamma_i=\exp\!\left(-\tfrac12\right)n_i\sqrt{\frac{kT_e}{M}} .
\end{equation}
The prefactor in your notes is $\exp(-1/2)=$ 0.607. It is the density drop $n_s/n_i$ across a presheath potential of $-kT_e/(2e)$.

\subsection*{Step 3: the neutral flux}

Atoms feel no force and cross the presheath without collisions, so their distribution function is constant along straight paths. Every path that reaches the coupon face from the front starts in the thermal gas. The incoming half of the distribution at the face is therefore half of the Maxwellian with density $n_0$. With $v_z$ counted towards the coupon,
\begin{equation}
\Gamma_0=n_0\sqrt{\frac{M}{2\pi kT_g}}\int_0^\infty v_z
\exp\!\left(-\frac{Mv_z^2}{2kT_g}\right)dv_z
=n_0\sqrt{\frac{kT_g}{2\pi M}} .
\end{equation}
The integral itself equals $kT_g/M$, which gives the last form.

\subsection*{Step 4: the ionised flux fraction}

On division the mass cancels:
\begin{equation}
\frac{\Gamma_i}{\Gamma_0}=K\,\frac{n_i}{n_0},
\qquad
K=\exp\!\left(-\tfrac12\right)\sqrt{\frac{2\pi T_e}{T_g}} .
\end{equation}
This is the ratio in your notes. The ionised flux fraction is $F=\Gamma_i/(\Gamma_i+\Gamma_0)$. In terms of the ionised density fraction $a=n_i/(n_i+n_0)$ it reads
\begin{equation}
F=\frac{Kn_i}{Kn_i+n_0}=\frac{Ka}{1+(K-1)a}.
\end{equation}
Subtracting $a$ shows how the two fractions differ:
\begin{equation}
F-a=\frac{(K-1)\,a(1-a)}{1+(K-1)a}.
\end{equation}
For a partly ionised vapour, $0<a<1$, the flux is more ionised than the vapour exactly when $K>1$. Because $2\pi\exp(-1)>1$, the condition $T_e\ge T_g$ suffices. The flux is half ionised at $a=1/(1+K)$.

\subsection*{Step 5: the angular spread}

Two further premises are needed. At the sheath edge, the ion velocities parallel to the surface are Maxwellian with temperature $T_i$, and every ion has normal speed $u_B$. The sheath voltage $V_s>0$ is the potential drop from the sheath edge to the coupon.

The field in the planar sheath points along the normal, so it leaves the parallel velocity $v_\perp$ unchanged. Two parallel directions contribute $kT_i/M$ each, hence $\langle v_\perp^2\rangle=2kT_i/M$. The normal speed at the coupon follows from energy conservation:
\begin{equation}
v_z^2=\frac{kT_e+2eV_s}{M}.
\end{equation}
With $\tan\theta=v_\perp/v_z$, where $\theta$ is measured from the surface normal, the root-mean-square value is
\begin{equation}
\Theta=\sqrt{\langle\tan^2\theta\rangle}
=\sqrt{\frac{kT_i}{eV_s+kT_e/2}}
\;\longrightarrow\;\sqrt{\frac{kT_i}{eV_s}}
\quad\text{for } eV_s\gg kT_e/2 .
\end{equation}

A median angle allows a direct comparison with the atoms. The share of ions with parallel speed below $v_\perp$ is $1-\exp[-Mv_\perp^2/(2kT_i)]$, so the share arriving within an angle $\theta$ is
\begin{equation}
P_i(\theta)=1-\exp\!\left(-\frac{\tan^2\theta}{\Theta^2}\right).
\end{equation}
Setting it to $1/2$ gives $\tan\theta_{1/2}=\Theta\sqrt{\ln2}$.

For the atoms, the Maxwellian is isotropic and the flux carries a factor $v_z=v\cos\theta$. The share within $\theta$ is
\begin{equation}
P_0(\theta)=\int_0^\theta2\cos\theta'\sin\theta'\,d\theta'=\sin^2\theta ,
\end{equation}
with median $\pi/4$, whatever the gas temperature.

\subsection*{Numbers for the copper plasma}

Take your values, the copper mass $M=$ 63.546 amu, an assumed gas temperature of 600 K and an assumed ion temperature at the sheath edge given by $kT_i=$ 0.1 eV. The premises above are taken to hold for this model plasma.

The Bohm speed is $u_B=$ 2130 m/s. The two fluxes are
\begin{itemize}
\item ions: $\Gamma_i=$ 1.29 × 10¹⁶ cm$^{-2}$\,s$^{-1}$;
\item atoms: $\Gamma_0=$ 1.01 × 10¹⁶ cm$^{-2}$\,s$^{-1}$.
\end{itemize}
The enhancement factor is $K=$ 11.6, and the flux ratio is $\Gamma_i/\Gamma_0=$ 1.29. Hence
\[
F=0.563.
\]
A vapour that is 10 per cent ionised thus delivers more than half of its copper as ions. The half-way point lies at a density fraction of 7.95 per cent.

For the angles, $\Theta=$ 0.0563, while the high-voltage form gives 0.0577. Half of the ions arrive within 2.69 degrees of the normal, compared with 45 degrees for the atoms.